# Spin moment per screening electron in a Stoner ferromagnet: a program that tests the result

```python
"""
Result under test: in a stable Stoner ferromagnet the moment change per added
screening electron, in Bohr magnetons, is
    eta = (A - B) / (A + B - 2 I A B).
A, B : majority and minority density of states at the Fermi level (1/eV/atom)
I    : exchange parameter (eV), energy -I m^2/4, splitting I m
m, n : moment (Bohr magnetons) and valence electrons per atom
The formula assumes that exchange splits all states at the Fermi level by the
same I m and that added charge shifts them all equally, sp and d alike.
The model band of each spin is a flat sp background plus a d plateau whose
upper edge lies at energy zero. Parameters are round values in the rough
regime of nickel; they are not a computed property of nickel.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta

SP_DOS = 0.10         # 1/eV per atom and spin
D_DOS = 1.50          # plateau height, 1/eV per atom and spin
EDGE = 0.08           # softness of the d-band edge, eV
COUNT_AT_EDGE = 5.30  # states per spin below a sharp edge
ELECTRONS = 10.0
EXCHANGE = 1.0        # eV


def dos(energy, height=D_DOS):
    return SP_DOS + height / (1 + np.exp(energy / EDGE))


def count(energy, height=D_DOS):
    """Electrons of one spin in a band filled up to the given energy."""
    return (COUNT_AT_EDGE + SP_DOS * energy
            - height * EDGE * np.logaddexp(0, -energy / EDGE))


def eta_formula(a, b, exchange):
    return (a - b) / (a + b - 2 * exchange * a * b)


def level(population, counter):
    return brentq(lambda e: counter(e) - population, -3, 8, xtol=1e-14)


def ferromagnet(total, exchange=EXCHANGE, counter=count):
    """Self-consistent moment and the two spin Fermi levels."""
    def levels(m):
        return (level((total + m) / 2, counter),
                level((total - m) / 2, counter))

    def mismatch(m):
        up, down = levels(m)
        return up - down - exchange * m
    m = brentq(mismatch, 0.05, 1.2, xtol=1e-14)
    return (m,) + levels(m)


moment, mu_up, mu_down = ferromagnet(ELECTRONS)
A, B = dos(mu_up), dos(mu_down)
eta = eta_formula(A, B, EXCHANGE)
denominator = A + B - 2 * EXCHANGE * A * B
assert denominator > 0

# Symbolic solution of the linear response with a spin-independent stiffness K
a, b, i, k, phi = sp.symbols("a b i k phi", positive=True)
x_up, x_down = sp.symbols("x_up x_down")
dn_s, dm_s = x_up + x_down, x_up - x_down
response = sp.solve([x_up - a * (phi - k * dn_s + i * dm_s / 2),
                     x_down - b * (phi - k * dn_s - i * dm_s / 2)],
                    [x_up, x_down], dict=True)[0]
ratio_s = sp.simplify((dm_s / dn_s).subs(response))
assert sp.simplify(ratio_s - (a - b) / (a + b - 2 * i * a * b)) == 0
share_s = sp.simplify((x_up / dn_s).subs(response))
assert sp.simplify(share_s - a * (1 - i * b) / (a + b - 2 * i * a * b)) == 0

# Total energy from quadrature, minimized without use of the response formula
nodes, weights = np.polynomial.legendre.leggauss(120)


def band_energy(top):
    half = (top + 1.0) / 2
    energies = -1.0 + half * (nodes + 1)
    return half * np.dot(weights, energies * dos(energies))


def total_energy(m, total):
    return (band_energy(level((total + m) / 2, count))
            + band_energy(level((total - m) / 2, count))
            - EXCHANGE * m**2 / 4)


def minimizing_moment(total):
    return minimize_scalar(total_energy, bounds=(0.3, 1.0), args=(total,),
                           method="bounded", options={"xatol": 1e-11}).x


step = 2e-3
m_plus = minimizing_moment(ELECTRONS + step)
m_minus = minimizing_moment(ELECTRONS - step)
eta_energy = (m_plus - m_minus) / (2 * step)
assert abs(eta_energy - eta) < 1e-3 * abs(eta)
majority_share = (1 + eta_energy) / 2
assert EXCHANGE * B > 1 and majority_share < 0


# Curvature of the energy: stable ferromagnet, unstable paramagnet
def curvature(m, h=1e-3):
    return (total_energy(m + h, ELECTRONS) - 2 * total_energy(m, ELECTRONS)
            + total_energy(m - h, ELECTRONS)) / h**2


curv_ferro, curv_para = curvature(moment), curvature(0.0)
para_dos = dos(level(ELECTRONS / 2, count))
assert abs(curv_ferro - denominator / (4 * A * B)) < 2e-3 * curv_ferro
para_formula = (2 * para_dos - 2 * EXCHANGE * para_dos**2) / (4 * para_dos**2)
assert curv_para < 0 and abs(curv_para - para_formula) < 2e-3


# Film of atomic layers with sheet electrostatics, a charge stiffness within
# each layer and a moment stiffness between layers
def film_response(gap_energy, charge_stiffness, moment_stiffness, layers=6):
    """Layer charges and moment changes per electron drawn to the film."""
    def residual(x, drawn):
        up, down = mu_up + x[:layers], mu_down + x[layers:2 * layers]
        dn = count(up) + count(down) - ELECTRONS
        m = count(up) - count(down)
        field = drawn - np.cumsum(dn)[:-1]
        potential = -gap_energy * np.append(np.cumsum(field[::-1])[::-1], 0)
        jumps = np.diff(m)
        coupling = np.insert(jumps, 0, 0) - np.append(jumps, 0)
        charge_eq = ((up + down - mu_up - mu_down) / 2
                     + charge_stiffness * dn + potential - x[-1])
        spin_eq = ((up - down - EXCHANGE * m) / 2
                   + moment_stiffness * coupling)
        return np.concatenate([charge_eq, spin_eq, [dn.sum() - drawn]])

    size = 2 * layers + 1
    shifts = 1e-6 * np.eye(size)
    jacobian = np.array([(residual(s, 0) - residual(-s, 0)) / 2e-6
                         for s in shifts]).T
    drawn, results = 1e-4, []
    for sign in (1, -1):
        x = np.zeros(size)
        for _ in range(12):
            x -= np.linalg.solve(jacobian, residual(x, sign * drawn))
        assert np.max(np.abs(residual(x, sign * drawn))) < 1e-11
        up = count(mu_up + x[:layers])
        down = count(mu_down + x[layers:2 * layers])
        results.append((up + down, up - down))
    charges = (results[0][0] - results[1][0]) / (2 * drawn)
    moments = (results[0][1] - results[1][1]) / (2 * drawn)
    return charges, moments


q_local, m_local = film_response(1.0, 0.5, 0.0)
q_stiff, m_stiff = film_response(1.0, 2.0, 0.3)
assert abs(m_local.sum() - eta) < 1e-3
assert abs(m_stiff.sum() - eta) < 1e-3
top_ratio_stiff = m_stiff[0] / q_stiff[0]
assert abs(top_ratio_stiff - eta) > 0.01
assert q_stiff[0] < 0.95

# Thermal smearing of the Stoner state
TEMPERATURE = 300.0
kT = const.k * TEMPERATURE / const.e
t_nodes, t_weights = np.polynomial.legendre.leggauss(240)
t_nodes, t_weights = 30 * t_nodes, 30 * t_weights
t_weights = t_weights * 0.25 / np.cosh(t_nodes / 2)**2


def count_warm(energy):
    return np.dot(t_weights, count(energy + kT * t_nodes))


def dos_warm(energy):
    return np.dot(t_weights, dos(energy + kT * t_nodes))


m_warm, up_warm, down_warm = ferromagnet(ELECTRONS, counter=count_warm)
eta_warm = (ferromagnet(ELECTRONS + 1e-3, counter=count_warm)[0]
            - ferromagnet(ELECTRONS - 1e-3, counter=count_warm)[0]) / 2e-3
eta_warm_formula = eta_formula(dos_warm(up_warm), dos_warm(down_warm),
                               EXCHANGE)
assert abs(eta_warm - eta_warm_formula) < 1e-3 * abs(eta_warm)


# Sensitivity to a changed band or exchange parameter, for a layer that
# responds alone
def eta_changed(height=D_DOS, exchange=EXCHANGE):
    _, up, down = ferromagnet(ELECTRONS, exchange,
                              lambda e: count(e, height))
    return eta_formula(dos(up, height), dos(down, height), exchange)


eta_low_d, eta_high_d = eta_changed(0.8 * D_DOS), eta_changed(1.2 * D_DOS)
eta_low_i = eta_changed(exchange=0.9 * EXCHANGE)
eta_high_i = eta_changed(exchange=1.1 * EXCHANGE)

# Gate oxide and ferroelectric on the surface; the top layer is taken to
# respond alone, without moment stiffness between layers
AREA, SPACING = 0.06, 0.18            # nm^2 per surface atom, nm
FIELD, PERMITTIVITY = 5.0, 10.0       # MV/cm, relative
POLARIZATION = 25.0                   # uC/cm^2
field_si = FIELD * 1e8
sigma = const.epsilon_0 * PERMITTIVITY * field_si
gate_electrons = sigma / const.e * AREA * 1e-18
gate_linear = eta * gate_electrons
gate_full = ferromagnet(ELECTRONS + gate_electrons)[0] - moment
bohr = const.physical_constants["Bohr magneton"][0]
alpha = const.mu_0 * gate_linear * bohr / (AREA * 1e-18) / field_si
alpha_formula = eta * PERMITTIVITY * bohr / (const.e * const.c**2)
assert abs(alpha / alpha_formula - 1) < 1e-6

ferro_electrons = POLARIZATION * 1e-2 / const.e * AREA * 1e-18
m_drawn = ferromagnet(ELECTRONS + ferro_electrons)[0]
m_expelled = ferromagnet(ELECTRONS - ferro_electrons)[0]
swing_full = m_drawn - m_expelled
swing_linear = 2 * eta * ferro_electrons

# Share of the charge in the top layer for the sheet electrostatics, without
# charge stiffness or moment stiffness
gap_real = const.e * SPACING * 1e-9 / (const.epsilon_0 * AREA * 1e-18)
q_real, _ = film_response(gap_real, 0.0, 0.0)

# Spin-wave loss of moment in the bulk, quadratic dispersion; the top layer of
# a free surface loses about twice as much
SPIN_STIFFNESS = 4.0                  # meV nm^2
wave_loss = (2 * zeta(1.5) * AREA * SPACING
             * (1e3 * kT / (4 * np.pi * SPIN_STIFFNESS))**1.5)

# Semiclassical tunnelling through the tilted oxide barrier, without image
# lowering or conservation of parallel momentum: good to about a factor of ten
THICKNESS, BARRIER, TUNNEL_MASS = 3.0, 3.0, 0.4   # nm, eV, electron masses
BREAKDOWN = 10.0                                 # MV/cm, optimistic for this permittivity
bias = field_si * THICKNESS * 1e-9
depth = np.linspace(0, 6, 6001)                  # eV below the Fermi level
wave_factor = np.sqrt(2 * TUNNEL_MASS * const.m_e * const.e) / const.hbar
action = (4 * wave_factor / (3 * field_si)
          * ((BARRIER + depth)**1.5 - (BARRIER + depth - bias)**1.5))
integrand = np.minimum(depth, bias) * np.exp(-action)
integral = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(depth))
current = (const.e * const.m_e / (2 * np.pi**2 * const.hbar**3)
           * const.e**2 * integral)              # A/m^2
leak_share = current * 1e-9 / sigma

print("MODEL (round values, rough regime of nickel)")
print(f"sp density of states per spin     {SP_DOS:.2f} 1/eV/atom")
print(f"d plateau height per spin         {D_DOS:.2f} 1/eV/atom")
print(f"d edge softness                   {EDGE:.2f} eV")
print(f"states per spin below sharp edge  {COUNT_AT_EDGE:.2f}")
print(f"valence electrons per atom        {ELECTRONS:.1f}")
print(f"exchange parameter I              {EXCHANGE:.2f} eV")
print(f"moment m                          {moment:.4f} mu_B/atom")
print(f"majority, minority Fermi level    {mu_up:.4f}, {mu_down:.4f} eV")
print(f"A, B                              {A:.4f}, {B:.4f} 1/eV/atom")
print(f"A+B-2IAB                          {denominator:.4f} 1/eV/atom")
print(f"eta, formula                      {eta:.4f} mu_B/electron")
print(f"eta, energy minimization          {eta_energy:.4f} mu_B/electron")
print(f"(A-B)/(A+B), exchange left out    {(A-B)/(A+B):.4f} mu_B/electron")
print(f"product I*B                       {EXCHANGE*B:.4f}")
print(f"majority electrons per added one  {majority_share:.4f}")
print(f"energy curvature, ferromagnet     {curv_ferro:.4f} eV/mu_B^2")
print(f"energy curvature, paramagnet      {curv_para:.4f} eV/mu_B^2")
print("TEST FILM (6 layers, gap energy 1 eV, and a charge stiffness; moment stiffness below)")
print(f"total ratio, stiffness 0 eV       {m_local.sum():.4f} mu_B/electron")
print(f"total ratio, stiffness 0.3 eV     {m_stiff.sum():.4f} mu_B/electron")
print(f"top-layer ratio, stiffness 0.3 eV {top_ratio_stiff:.4f} mu_B/electron")
print(f"top-layer charge share, same film {q_stiff[0]:.4f}")
print("GATE OXIDE")
print(f"area per atom, layer spacing      {AREA:.2f} nm^2, {SPACING:.2f} nm")
print(f"field, relative permittivity      {FIELD:.1f} MV/cm, {PERMITTIVITY:.0f}")
print(f"surface charge                    {sigma*100:.3f} uC/cm^2")
print(f"electrons drawn per surface atom  {gate_electrons:.5f}")
print(f"moment change, linear             {gate_linear:.5f} mu_B/atom")
print(f"moment change, full               {gate_full:.5f} mu_B/atom")
print(f"magnetoelectric coefficient       {alpha:.3e} T m^2/V")
print(f"same, converted                   {alpha*1e8:.3e} G cm^2/V")
print("FERROELECTRIC")
print(f"polarization                      {POLARIZATION:.0f} uC/cm^2")
print(f"electrons per atom, each state    +/-{ferro_electrons:.4f}")
print(f"moment, electrons drawn in        {m_drawn:.4f} mu_B/atom")
print(f"moment, electrons driven out      {m_expelled:.4f} mu_B/atom")
print(f"moment swing, full                {swing_full:.4f} mu_B/atom")
print(f"moment swing, linear              {swing_linear:.4f} mu_B/atom")
print("NEGLECTED EFFECTS")
print(f"eta, moment at {TEMPERATURE:.0f} K              "
      f"{eta_warm:.4f} mu_B/electron, {m_warm:.4f} mu_B")
print(f"spin stiffness (rough)            {SPIN_STIFFNESS:.1f} meV nm^2")
print(f"spin-wave loss in the bulk, 300 K {wave_loss:.4f} mu_B/atom")
print(f"eta, d plateau -20%, +20%         {eta_low_d:.4f}, {eta_high_d:.4f} mu_B/el.")
print(f"eta, I -10%, +10%                 {eta_low_i:.4f}, {eta_high_i:.4f} mu_B/el.")
print(f"gap energy of real spacing        {gap_real:.2f} eV")
print(f"charge below top, no stiffness    {100*(1-q_real[0]):.3f} %")
print(f"oxide thickness, bias             {THICKNESS:.1f} nm, {bias:.2f} V")
print(f"barrier, tunnel mass (rough)      {BARRIER:.1f} eV, {TUNNEL_MASS:.1f} m_e")
print(f"tunnel current density            {current*1e-4:.2e} A/cm^2")
print(f"leaked/stored charge in 1 ns      {leak_share:.2e}")
print(f"field/breakdown field (rough {BREAKDOWN:.0f})   {FIELD/BREAKDOWN:.2f}")
print("finished without a failed check")
```

Running it gives:

```
MODEL (round values, rough regime of nickel)
sp density of states per spin     0.10 1/eV/atom
d plateau height per spin         1.50 1/eV/atom
d edge softness                   0.08 eV
states per spin below sharp edge  5.30
valence electrons per atom        10.0
exchange parameter I              1.00 eV
moment m                          0.6409 mu_B/atom
majority, minority Fermi level    0.2537, -0.3872 eV
A, B                              0.1604, 1.5882 1/eV/atom
A+B-2IAB                          1.2391 1/eV/atom
eta, formula                      -1.1523 mu_B/electron
eta, energy minimization          -1.1523 mu_B/electron
(A-B)/(A+B), exchange left out    -0.8165 mu_B/electron
product I*B                       1.5882
majority electrons per added one  -0.0761
energy curvature, ferromagnet     1.2160 eV/mu_B^2
energy curvature, paramagnet      -0.1568 eV/mu_B^2
TEST FILM (6 layers, gap energy 1 eV, and a charge stiffness; moment stiffness below)
total ratio, stiffness 0 eV       -1.1523 mu_B/electron
total ratio, stiffness 0.3 eV     -1.1523 mu_B/electron
top-layer ratio, stiffness 0.3 eV -1.0546 mu_B/electron
top-layer charge share, same film 0.4727
GATE OXIDE
area per atom, layer spacing      0.06 nm^2, 0.18 nm
field, relative permittivity      5.0 MV/cm, 10
surface charge                    4.427 uC/cm^2
electrons drawn per surface atom  0.01658
moment change, linear             -0.01910 mu_B/atom
moment change, full               -0.01916 mu_B/atom
magnetoelectric coefficient       -7.421e-21 T m^2/V
same, converted                   -7.421e-13 G cm^2/V
FERROELECTRIC
polarization                      25 uC/cm^2
electrons per atom, each state    +/-0.0936
moment, electrons drawn in        0.5308 mu_B/atom
moment, electrons driven out      0.7473 mu_B/atom
moment swing, full                -0.2165 mu_B/atom
moment swing, linear              -0.2158 mu_B/atom
NEGLECTED EFFECTS
eta, moment at 300 K              -1.1652 mu_B/electron, 0.6387 mu_B
spin stiffness (rough)            4.0 meV nm^2
spin-wave loss in the bulk, 300 K 0.0208 mu_B/atom
eta, d plateau -20%, +20%         -1.2021, -1.1473 mu_B/el.
eta, I -10%, +10%                 -1.2023, -1.1425 mu_B/el.
gap energy of real spacing        54.29 eV
charge below top, no stiffness    0.186 %
oxide thickness, bias             3.0 nm, 1.50 V
barrier, tunnel mass (rough)      3.0 eV, 0.4 m_e
tunnel current density            1.03e-04 A/cm^2
leaked/stored charge in 1 ns      2.33e-08
field/breakdown field (rough 10)   0.50
finished without a failed check
```
